**Peierls gauge transformation for a perpendicular lead**

For a uniform field \(B\) in the gauge \((-By,0,0)\), the site factor \(U=\exp(-2\pi i\phi mn)\) makes a lead along \(y\) periodic; \(m,n\) are the column and row indices and \(\phi\) is the flux per plaquette in units of \(h/e\). The self-energy on an untransformed device is \(C^\dagger U_s^\dagger g'U_sC\), with \(C\) the original coupling, \(U_s\) the factor on the first lead row and \(g'\) the surface Green function of the periodic lead. The program asserts gauge covariance on random bonds, the periodicity of an explicit lead, and the plaquette fluxes of the correct and two faulty closures. It also asserts that the self-energy agrees with a 2000-row recursion in the original gauge, including for another allowed choice of gauge function. Further assertions cover the Landau levels, the mode counts, the edge route and the equality of transmissions when the whole junction is computed in the other gauge. In the 12 T example, electrons pass from left to top, top to right and right to left with transmission 1.0000 per spin. Repeating the first row gives a field-free lead with three open modes instead of one, while omitting \(U_s\) almost closes the arm. Material inputs for the neglected effects are rough values, and the Coulomb scale of 39 meV exceeds the Landau spacing of 9.9 meV.

## Program and output

```python
"""Peierls gauge transformation for a lead perpendicular to a 2D channel.

Result under test: in the channel gauge A = (-B y, 0), a lead along y becomes
periodic after the site transformation U(r) = exp(i q chi / hbar), chi = B x y,
q = -e. Its self-energy on an untransformed device is C^+ U^+ g' U C, where g'
is the surface Green function of the periodic lead and C the original coupling.

Lengths are in grid spacings a, vector potentials in B*a, chi in B*a^2,
energies in meV. phi = B a^2/(h/e) is the flux per plaquette in flux quanta.
H[i, j] is the matrix element for hopping from site j to site i.
"""
import numpy as np
from scipy import constants as const

# ---------------------------------------------------------------- parameters
mass_ratio = 0.14          # rough few-layer InSe electron mass
spacing_nm = 2.0
field_T = 12.0
width = 31                 # sites across each arm
fermi_meV = 10.0
meV = 1e-3 * const.e
mass = mass_ratio * const.m_e
spacing = spacing_nm * 1e-9
t = const.hbar**2 / (2 * mass * spacing**2) / meV
phi = field_T * spacing**2 / (const.h / const.e)
cyclotron = const.hbar * const.e * field_T / mass / meV
length_B = np.sqrt(const.hbar / (const.e * field_T))
tiny = 1e-5                # meV, imaginary energy for transport

nodes, weights = np.polynomial.legendre.leggauss(3)
nodes, weights = (nodes + 1) / 2, weights / 2


def channel_gauge(r):
    return np.stack([-r[..., 1], 0 * r[..., 0]], axis=-1)


def lead_gauge(r):
    return np.stack([0 * r[..., 0], r[..., 0]], axis=-1)


def chi_xy(r):
    return r[..., 0] * r[..., 1]


def chi_zero(r):
    return 0 * r[..., 0]


def site_factor(chi, r):
    return np.exp(-2j * np.pi * phi * chi(r))


def bond_phase(gauge, start, end):
    """(q/hbar) times the line integral of A, by Gauss quadrature."""
    step = end - start
    total = sum(w * np.sum(gauge(start + s * step) * step, axis=-1)
                for s, w in zip(nodes, weights))
    return -2 * np.pi * phi * total


def hopping(gauge, to_sites, from_sites):
    gap = np.abs(to_sites[:, None] - from_sites[None]).sum(axis=-1)
    i, j = np.nonzero(np.abs(gap - 1) < 1e-9)
    h = np.zeros((len(to_sites), len(from_sites)), complex)
    h[i, j] = -t * np.exp(1j * bond_phase(gauge, from_sites[j], to_sites[i]))
    return h


def cell_matrices(gauge, surface, outward):
    h0 = 4 * t * np.eye(len(surface)) + hopping(gauge, surface, surface)
    return h0, hopping(gauge, surface + outward, surface)


def surface_green(z, h0, v):
    """Semi-infinite periodic lead by decimation; v couples cell 1 to cell 2."""
    one = np.eye(len(h0))
    surf, bulk = h0.astype(complex), h0.astype(complex)
    alpha, beta = v.conj().T, v.copy()
    for _ in range(80):
        g = np.linalg.inv(z * one - bulk)
        agb, bga = alpha @ g @ beta, beta @ g @ alpha
        surf, bulk = surf + agb, bulk + agb + bga
        alpha, beta = alpha @ g @ alpha, beta @ g @ beta
        if np.abs(alpha).max() + np.abs(beta).max() < 1e-13:
            break
    else:
        raise RuntimeError("decimation did not converge")
    return np.linalg.inv(z * one - surf)


def self_energy(z, edge, outward, device_gauge, gauge, chi):
    surface = edge + outward
    g = surface_green(z, *cell_matrices(gauge, surface, outward))
    u = site_factor(chi, surface)
    g = u.conj()[:, None] * g * u[None, :]
    c = hopping(device_gauge, surface, edge)
    return c.conj().T @ g @ c


def bands(gauge, surface, outward, k):
    h0, v = cell_matrices(gauge, surface, outward)
    ph = np.exp(-1j * np.atleast_1d(k))[:, None, None]
    return np.linalg.eigvalsh(h0 + v * ph + v.conj().T * ph.conj())


def open_modes(gauge, surface, outward):
    k = np.linspace(-np.pi, np.pi, 802)
    below = (bands(gauge, surface, outward, k) < fermi_meV).sum(axis=1)
    return int(np.abs(np.diff(below)).sum()) // 2


grid = np.arange(width, dtype=float)
sites = np.array([(x, y) for x in grid for y in grid])
LEFT, RIGHT, TOP = 0, 1, 2
edges = [np.flatnonzero(sites[:, 0] == 0),
         np.flatnonzero(sites[:, 0] == width - 1),
         np.flatnonzero(sites[:, 1] == width - 1)]
outs = [np.array([-1., 0.]), np.array([1., 0.]), np.array([0., 1.])]


def transmissions(energy, device_gauge, lead_choices):
    """T[to, from] between different leads of the T junction."""
    z = energy + 1j * tiny
    m = (z - 4 * t) * np.eye(len(sites)) - hopping(device_gauge, sites, sites)
    gammas = []
    for edge, out, (gauge, chi) in zip(edges, outs, lead_choices):
        s = self_energy(z, sites[edge], out, device_gauge, gauge, chi)
        m[np.ix_(edge, edge)] -= s
        gammas.append(1j * (s - s.conj().T))
    green = np.linalg.inv(m)
    result = np.zeros((3, 3))
    for p in range(3):
        for q in range(3):
            if p != q:
                g = green[np.ix_(edges[p], edges[q])]
                result[p, q] = np.trace(
                    gammas[p] @ g @ gammas[q] @ g.conj().T).real
    return result


# ------------------------------------- gauge covariance on arbitrary bonds
rng = np.random.default_rng(4)
start, end = rng.uniform(-20, 20, (2, 200, 2))
before = np.exp(1j * bond_phase(channel_gauge, start, end))
after = np.exp(1j * bond_phase(lead_gauge, start, end))
moved = site_factor(chi_xy, end) * before * site_factor(chi_xy, start).conj()
assert np.abs(moved - after).max() < 1e-10

# ------------------------- periodicity of an explicit piece of vertical lead
top_edge, up = sites[edges[TOP]], outs[TOP]
surface = top_edge + up
piece = np.concatenate([surface + j * up for j in range(4)])
h_piece = hopping(channel_gauge, piece, piece)
u_piece = site_factor(chi_xy, piece)
h_moved = u_piece[:, None] * h_piece * u_piece.conj()[None, :]


def cell_change(h):
    w = width
    return np.abs(h[w:, w:] - h[:-w, :-w]).max()


change_before, change_after = cell_change(h_piece), cell_change(h_moved)
assert change_before > 1.0 and change_after < 1e-9

# ------------------------------------------------ flux through the plaquettes


def loop_flux(lower, upper, vertical):
    """Flux per plaquette, in units of the true flux B a^2."""
    low, high, v = np.diag(lower, -1), np.diag(upper, -1), np.diag(vertical)
    return -np.angle(low * v[1:] * high.conj() * v[:-1].conj()) / (
        2 * np.pi * phi)


row_device = hopping(channel_gauge, top_edge, top_edge)
contact = hopping(channel_gauge, surface, top_edge)
flux = {}
for name, gauge, chi in [("correct", lead_gauge, chi_xy),
                         ("repeated", channel_gauge, chi_zero),
                         ("no phase", lead_gauge, chi_zero)]:
    h0, v = cell_matrices(gauge, surface, up)
    joined = site_factor(chi, surface)[:, None] * contact
    at_contact, in_lead = loop_flux(row_device, h0, joined), loop_flux(h0, h0, v)
    assert np.ptp(at_contact) < 1e-8 and np.ptp(in_lead) < 1e-8
    flux[name] = (at_contact.mean(), in_lead.mean())
first_row = surface[0, 1]
assert np.allclose(flux["correct"], (1, 1), atol=1e-8)
assert np.allclose(flux["repeated"], (1, 0), atol=1e-8)
assert np.allclose(flux["no phase"], (1 - first_row, 1), atol=1e-8)

# --------------- self-energy: long untransformed lead against the new formula
damping, rows = 0.3, 2000
z_test = fermi_meV + 1j * damping
g_long = np.zeros((width, width), complex)
for j in range(rows - 1, -1, -1):
    h0, v = cell_matrices(channel_gauge, surface + j * up, up)
    g_long = np.linalg.inv(z_test * np.eye(width) - h0
                           - v.conj().T @ g_long @ v)
sigma_long = contact.conj().T @ g_long @ contact


def sigma_error(gauge, chi):
    s = self_energy(z_test, top_edge, up, channel_gauge, gauge, chi)
    return np.linalg.norm(s - sigma_long) / np.linalg.norm(sigma_long)


error_correct = sigma_error(lead_gauge, chi_xy)
error_repeated = sigma_error(channel_gauge, chi_zero)
error_no_phase = sigma_error(lead_gauge, chi_zero)
assert error_correct < 1e-7
assert error_repeated > 0.01 and error_no_phase > 0.01

# -------------------- remaining freedom: chi = (x - x0) y + f(x), f = 0.02 x^3
x0 = 12.3


def free_gauge(r):
    return np.stack([0.06 * r[..., 0]**2, r[..., 0] - x0], axis=-1)


def free_chi(r):
    return (r[..., 0] - x0) * r[..., 1] + 0.02 * r[..., 0]**3


assert sigma_error(free_gauge, free_chi) < 1e-7
k_test = np.array([-1.3, -0.4, 0.7])
assert np.allclose(bands(lead_gauge, surface, up, k_test),
                   bands(free_gauge, surface, up,
                         k_test + 2 * np.pi * phi * x0), atol=1e-8)

# -------------------------------- Landau levels and modes of the vertical lead
centre = (width - 1) / 2
k_centre = -2 * np.pi * phi * centre
h0, v = cell_matrices(lead_gauge, surface, up)
h_k = h0 + v * np.exp(-1j * k_centre) + v.conj().T * np.exp(1j * k_centre)
levels, states = np.linalg.eigh(h_k)
assert abs(np.sum(np.abs(states[:, 0])**2 * grid) - centre) < 1e-6
assert abs(levels[0] / (0.5 * cyclotron) - 1) < 0.03
assert abs(levels[1] / (1.5 * cyclotron) - 1) < 0.03
k_off = -2 * np.pi * phi * 12
h_k = h0 + v * np.exp(-1j * k_off) + v.conj().T * np.exp(1j * k_off)
off_state = np.linalg.eigh(h_k)[1][:, 0]
assert abs(np.sum(np.abs(off_state)**2 * grid) - 12) < 0.1
modes = open_modes(lead_gauge, surface, up)
modes_repeated = open_modes(channel_gauge, surface, up)
box = 2 * t * (1 - np.cos(np.pi * np.arange(1, width + 1) / (width + 1)))
assert np.allclose(bands(channel_gauge, surface, up, 0.0)[0], box, atol=1e-8)
assert modes == 1 and modes_repeated == int((box < fermi_meV).sum())

# -------------------------------------------------------- T-junction transport
plain = (channel_gauge, chi_zero)
good = [plain, plain, (lead_gauge, chi_xy)]
T = transmissions(fermi_meV, channel_gauge, good)
T_repeated = transmissions(fermi_meV, channel_gauge, [plain, plain, plain])
T_no_phase = transmissions(fermi_meV, channel_gauge,
                           [plain, plain, (lead_gauge, chi_zero)])


def chi_back(r):
    return -chi_xy(r)


swapped = [(channel_gauge, chi_back), (channel_gauge, chi_back),
           (lead_gauge, chi_zero)]
T_swapped = transmissions(fermi_meV, lead_gauge, swapped)
gauge_difference = np.abs(T - T_swapped).max()
assert gauge_difference < 1e-5
assert np.abs(T.sum(axis=0) - T.sum(axis=1)).max() < 1e-3
assert min(T[TOP, LEFT], T[RIGHT, TOP], T[LEFT, RIGHT]) > 0.95
assert T[TOP, LEFT] - T_no_phase[TOP, LEFT] > 0.3

# ------------------------------------------------- size of neglected effects
g_factor, temperature, mobility = 2.0, 1.5, 1.0      # mobility in m^2/Vs
rashba, gap_eV, kappa = 10.0, 1.5, 5.0               # rashba in meV nm
mu_B = const.physical_constants["Bohr magneton"][0]
zeeman = g_factor * mu_B * field_T / meV
thermal = const.k * temperature / meV
broadening = const.hbar * const.e / (mass * mobility) / meV
k_fermi = np.sqrt(2 * mass * fermi_meV * meV) / const.hbar
free_path = const.hbar * k_fermi * mobility / const.e * 1e9
rashba_split = 2 * rashba * k_fermi * 1e-9
coulomb = const.e**2 / (4 * np.pi * const.epsilon_0 * kappa * length_B) / meV
T_spin = [transmissions(fermi_meV + s * zeeman / 2, channel_gauge, good)
          [TOP, LEFT] for s in (-1, 1)]
assert min(T_spin) > 0.95
conductance = 2 * const.e**2 / const.h * T[TOP, LEFT] * 1e6

# -------------------------------------------------------------------- output
print(f"mass {mass_ratio} m_e; grid {spacing_nm} nm; field {field_T} T")
print(f"sites across arm {width}; hard-wall width {(width+1)*spacing_nm} nm")
print(f"Fermi energy {fermi_meV} meV; hopping t {t:.3f} meV")
print(f"flux per plaquette phi {phi:.6f} flux quanta")
print(f"phase 2 pi phi {2*np.pi*phi:.5f} rad")
print(f"magnetic length {length_B*1e9:.3f} nm")
print(f"cyclotron energy {cyclotron:.3f} meV")
print(f"first lead row index {first_row:.0f}")
print(f"largest |site phase| there {2*np.pi*phi*chi_xy(surface).max():.3f} rad")
print(f"cell-to-cell change, channel gauge {change_before:.4f} meV")
print(f"cell-to-cell change, transformed {change_after:.1e} meV")
print("flux / true flux: contact row, lead")
for name, pair in flux.items():
    print(f"  {name}: {pair[0]:.4f}, {abs(pair[1]):.4f}")
print(f"long-lead test: {rows} rows, damping {damping} meV")
print(f"self-energy relative error, correct {error_correct:.1e}")
print(f"  repeated cell {error_repeated:.4f}; no phase {error_no_phase:.4f}")
print(f"Landau levels on grid {levels[0]:.3f}, {levels[1]:.3f} meV")
print(f"continuum levels {cyclotron/2:.3f}, {1.5*cyclotron:.3f} meV")
print(f"wavenumber k for central orbit {k_centre:.4f} rad per cell")
print(f"open modes per spin: correct {modes}, repeated cell {modes_repeated}")
print("transmission per spin: correct / repeated cell / no phase")
names = ["left", "right", "top"]
for q in range(3):
    for p in range(3):
        if p != q:
            print(f"  {names[q]} to {names[p]}: {T[p, q]:.6f} / "
                  f"{T_repeated[p, q]:.6f} / {T_no_phase[p, q]:.6f}")
print(f"reflection in top lead, correct {modes-T[:, TOP].sum():.5f}")
print(f"  repeated cell {modes_repeated-T_repeated[:, TOP].sum():.5f}")
print(f"largest T difference between gauges {gauge_difference:.1e}")
print(f"left-to-top conductance, two spins {conductance:.3f} uS")
print("neglected effects (rough material inputs)")
print(f"  Zeeman, g = {g_factor}: {zeeman:.3f} meV")
print(f"  left to top at E -/+ half Zeeman: {T_spin[0]:.5f}, {T_spin[1]:.5f}")
print(f"  kT at {temperature} K: {thermal:.3f} meV")
print(f"  hbar/tau at {mobility*1e4:.0f} cm2/Vs: {broadening:.3f} meV")
print(f"  zero-field mean free path {free_path:.0f} nm")
print(f"  Rashba, {rashba:.0f} meV nm: {rashba_split:.2f} meV")
print(f"  Fermi energy / {gap_eV} eV gap: {fermi_meV/gap_eV/1000:.4f}")
print(f"  Coulomb at magnetic length, kappa {kappa}: {coulomb:.1f} meV")
print("success")
```

It prints:

```
mass 0.14 m_e; grid 2.0 nm; field 12.0 T
sites across arm 31; hard-wall width 64.0 nm
Fermi energy 10.0 meV; hopping t 68.035 meV
flux per plaquette phi 0.011606 flux quanta
phase 2 pi phi 0.07292 rad
magnetic length 7.406 nm
cyclotron energy 9.923 meV
first lead row index 31
largest |site phase| there 67.820 rad
cell-to-cell change, channel gauge 4.9604 meV
cell-to-cell change, transformed 9.7e-13 meV
flux / true flux: contact row, lead
  correct: 1.0000, 1.0000
  repeated: 1.0000, 0.0000
  no phase: -30.0000, 1.0000
long-lead test: 2000 rows, damping 0.3 meV
self-energy relative error, correct 2.1e-15
  repeated cell 0.3593; no phase 1.0238
Landau levels on grid 4.916, 14.660 meV
continuum levels 4.961, 14.884 meV
wavenumber k for central orbit -1.0939 rad per cell
open modes per spin: correct 1, repeated cell 3
transmission per spin: correct / repeated cell / no phase
  left to right: 0.000000 / 0.001793 / 0.999947
  left to top: 0.999997 / 0.998204 / 0.000030
  right to left: 0.999977 / 0.999977 / 0.999977
  right to top: 0.000000 / 0.000000 / 0.000000
  top to left: 0.000000 / 0.000000 / 0.000000
  top to right: 0.999997 / 0.998204 / 0.000030
reflection in top lead, correct 0.00000
  repeated cell 2.00180
largest T difference between gauges 7.8e-16
left-to-top conductance, two spins 77.481 uS
neglected effects (rough material inputs)
  Zeeman, g = 2.0: 1.389 meV
  left to top at E -/+ half Zeeman: 1.00000, 1.00000
  kT at 1.5 K: 0.129 meV
  hbar/tau at 10000 cm2/Vs: 0.827 meV
  zero-field mean free path 126 nm
  Rashba, 10 meV nm: 3.83 meV
  Fermi energy / 1.5 eV gap: 0.0067
  Coulomb at magnetic length, kappa 5.0: 38.9 meV
success
```
